**Grid and cumulative disorder in a superlattice**

The program compares independent interface displacements of rms \(\sigma\) about a perfect grid with independent layer-thickness errors of rms \(\tau=\sqrt2\,\sigma\), for \(N=30\) periods of length \(\Lambda=10\) nm. It asserts that the density integral equals the sum over interfaces, and that both averaged-intensity formulas agree with 3000 random stacks within 5.5 standard errors; the largest deviation found is 3.63. At order 8 the ideal, grid and cumulative widths are 0.0186, 0.0186 and 0.109 nm\(^{-1}\). For 3000 periods it asserts the width law \(2q^2\tau^2/\Lambda\), where \(q\) is the scattering wavevector, within 3% at orders 2 and 5, and finds that between them the width grows with order to the power 1.99. Shuffling the layers of the grid stacks, with every thickness unchanged, broadens the order-8 peak to 0.068 nm\(^{-1}\). A full reflectivity calculation shows that single scattering fails at the first order, while the contrast in widths persists at order 8.

## Check in Python

```python
"""
Result under test: X-ray peaks of a superlattice with two kinds of disorder.
  grid disorder:       every interface moves independently about a perfect grid
                       (rms sigma); peaks lose height, keep their width.
  cumulative disorder: every layer thickness has an independent error (rms tau);
                       in a long stack, strong peaks acquire the full width
                       2 q^2 tau^2 / period as long as q tau is small.
Symbols: q scattering wavevector (1/nm), z interface positions (nm),
S = sum of (-1)^j exp(i q z_j) over the 2N interfaces, intensity = |S|^2.
With tau^2 = 2 sigma^2 the single-layer thickness statistics are identical.
"""
import numpy as np
from scipy import constants

rng = np.random.default_rng(12)
N = 30
d_sige, d_si = 3.0, 7.0
period = d_sige + d_si
sigma = 0.10
tau = np.sqrt(2.0) * sigma
M = 2 * N
signs = (-1.0) ** np.arange(M)
grid = np.ravel(np.column_stack((np.arange(N) * period,
                                 np.arange(N) * period + d_sige)))


def order_q(n):
    return 2 * np.pi * n / period


def window(n, half, points):
    return np.linspace(order_q(n) - half, order_q(n) + half, points)


def fwhm(q, y):
    """Full width at half maximum around the highest point."""
    top = int(np.argmax(y))
    half = y[top] / 2
    lo = hi = top
    while lo > 0 and y[lo] > half:
        lo -= 1
    while hi < len(y) - 1 and y[hi] > half:
        hi += 1
    lo = min(lo, len(y) - 2)
    hi = max(hi, 1)
    left = np.interp(half, [y[lo], y[lo + 1]], [q[lo], q[lo + 1]])
    right = np.interp(half, [y[hi], y[hi - 1]], [q[hi], q[hi - 1]])
    return right - left


def ideal_intensity(q):
    envelope = 4 * np.sin(q * d_sige / 2) ** 2
    return envelope * (np.sin(N * q * period / 2) / np.sin(q * period / 2)) ** 2


def grid_intensity(q):
    damping = np.exp(-(q * sigma) ** 2)
    return damping * ideal_intensity(q) + M * (1 - damping)


def cumulative_intensity(q, periods=N):
    chi = np.exp(-(q * tau) ** 2 / 2)
    a = chi * np.exp(1j * q * d_sige)
    b = chi * np.exp(1j * q * d_si)
    p = a * b

    def weighted_sum(count):
        return count / (1 - p) - p * (1 - p ** count) / (1 - p) ** 2
    total = (2 - a) * weighted_sum(periods) - b * weighted_sum(periods - 1)
    return -2 * periods + 2 * total.real


def sampled_intensity(q, z):
    """|S|^2 for each q (rows) and each stack (columns), from positions."""
    phase = np.exp(1j * q[0] * z) * signs
    step = np.exp(1j * (q[1] - q[0]) * z)
    out = np.empty((len(q), len(z)))
    for i in range(len(q)):
        out[i] = np.abs(phase.sum(axis=1)) ** 2
        phase *= step
    return out


# ---- the density integral reduces to a sum over interfaces
edges = grid[:6] + 1.0 + sigma * rng.standard_normal(6)
cells = 400000
dz = 30.0 / cells
mid = (np.arange(cells) + 0.5) * dz
inside = np.searchsorted(edges, mid) % 2
for q_test in (0.7, 3.3):
    integral = np.sum(inside * np.exp(1j * q_test * mid)) * dz
    from_edges = 1j / q_test * np.sum(signs[:6] * np.exp(1j * q_test * edges))
    assert abs(integral - from_edges) < 1e-3

# ---- random stacks
stacks = 3000
z_grid = grid + sigma * rng.standard_normal((stacks, M))
mean_layers = np.diff(grid)
layers = mean_layers + tau * rng.standard_normal((stacks, M - 1))
z_cum = np.concatenate((np.zeros((stacks, 1)), np.cumsum(layers, axis=1)), axis=1)

err_grid = np.diff(z_grid, axis=1) - mean_layers
err_cum = np.diff(z_cum, axis=1) - mean_layers
rms_grid, rms_cum = err_grid.std(), err_cum.std()
corr_grid = np.mean(err_grid[:, 1:] * err_grid[:, :-1]) / rms_grid ** 2
corr_cum = np.mean(err_cum[:, 1:] * err_cum[:, :-1]) / rms_cum ** 2
assert abs(rms_grid / rms_cum - 1) < 0.02
assert abs(corr_grid + 0.5) < 0.02 and abs(corr_cum) < 0.02
far_grid = np.std(z_grid[:, M - 2] - z_grid[:, 0])
far_cum = np.std(z_cum[:, M - 2] - z_cum[:, 0])
assert abs(far_grid / (np.sqrt(2) * sigma) - 1) < 0.07
assert abs(far_cum / (np.sqrt(M - 2) * tau) - 1) < 0.07

# ---- both averaged intensities against the random stacks, point by point
worst = 0.0
for n in (1, 5, 8):
    q_mc = window(n, 0.15, 150)
    i_grid = sampled_intensity(q_mc, z_grid)
    i_cum = sampled_intensity(q_mc, z_cum)
    for data, law in ((i_grid, grid_intensity), (i_cum, cumulative_intensity)):
        error = data.std(axis=1) / np.sqrt(stacks)
        deviation = np.abs(data.mean(axis=1) - law(q_mc)) / error
        worst = max(worst, deviation.max())
assert worst < 5.5
# the last window, order 8, also serves for the widths
mc_grid_width = fwhm(q_mc, i_grid.mean(axis=1))
mc_cum_width = fwhm(q_mc, i_cum.mean(axis=1))

# ---- same layers, random order: the correlation is the cause
t_real = np.diff(z_grid, axis=1)
t_mixed = np.empty_like(t_real)
t_mixed[:, 0::2] = rng.permuted(t_real[:, 0::2], axis=1)
t_mixed[:, 1::2] = rng.permuted(t_real[:, 1::2], axis=1)
z_mixed = np.concatenate((z_grid[:, :1],
                          z_grid[:, :1] + np.cumsum(t_mixed, axis=1)), axis=1)
mixed_width = fwhm(q_mc, sampled_intensity(q_mc, z_mixed).mean(axis=1))

# ---- widths and heights, order by order
table = []
for n in (1, 2, 4, 5, 6, 8):
    q = window(n, 0.3, 6000)
    y0, yg, yc = ideal_intensity(q), grid_intensity(q), cumulative_intensity(q)
    table.append((n, fwhm(q, y0), fwhm(q, yg), fwhm(q, yc),
                  yg.max() / y0.max(), yc.max() / y0.max()))
    assert abs(table[-1][2] / table[-1][1] - 1) < 0.02
laue_width = 4 * 1.39156 / (N * period)
assert abs(table[3][1] / laue_width - 1) < 0.01
ideal8, grid8, cum8 = table[-1][1:4]
assert table[0][3] / table[0][1] < 1.10
assert cum8 > 4 * ideal8
assert abs(mc_grid_width / grid8 - 1) < 0.04
assert abs(mc_cum_width / cum8 - 1) < 0.08
assert mixed_width > 3 * ideal8
crossover = period / (2 * np.pi * tau) * np.sqrt(2 * 1.39156 / N)

# ---- long stacks: Lorentzian width and its square law
long_width = {}
for n in (2, 5):
    expected = 2 * (order_q(n) * tau) ** 2 / period
    q = window(n, 4 * expected, 8000)
    long_width[n] = fwhm(q, cumulative_intensity(q, 3000))
    assert abs(long_width[n] / expected - 1) < 0.03
exponent = np.log(long_width[5] / long_width[2]) / np.log(5 / 2)
assert abs(exponent - 2) < 0.05
lorentz8 = 2 * (order_q(8) * tau) ** 2 / period

# ---- where the intensity goes: integral over one whole zone at order 8
q = window(8, np.pi / period, 20000)
area0 = ideal_intensity(q).mean()
area_grid = grid_intensity(q).mean() / area0
area_cum = cumulative_intensity(q).mean() / area0
assert 0.8 < area_grid < 1.05 and 0.8 < area_cum < 1.05

# ---- single, laterally uniform stacks at order 8
single_width = np.median([fwhm(q_mc, i_cum[:, s]) for s in range(500)])
single_shift = np.std(q_mc[np.argmax(i_cum[:, :500], axis=0)])
assert single_width < 0.6 * cum8
assert single_shift > 0.5 * ideal8

# ---- full reflectivity: refraction, multiple reflection, absorption, surface
# (rough values: no dispersion correction, one absorption length for both materials)
r_e = constants.physical_constants["classical electron radius"][0] * 1e9
wavelength = 0.154
absorption_length = 60e3      # nm, rough
a_si, a_ge, x_ge = 0.543, 0.566, 0.30   # nm, nm, fraction; rough lattice data
a_perp = a_si + 1.77 * x_ge * (a_ge - a_si)   # strained to Si, rough elasticity
rho_si = 8 * 14 / a_si ** 3
rho_sige = 8 * (14 + x_ge * (32 - 14)) / (a_si ** 2 * a_perp)
contrast = 4 * np.pi * r_e * (rho_sige - rho_si)


def full_reflectivity(q, z):
    q = q[:, None]
    loss = 1j * 2 * np.pi / wavelength / absorption_length
    k_si = np.sqrt(q ** 2 / 4 - 4 * np.pi * r_e * rho_si + loss)
    k_sige = np.sqrt(q ** 2 / 4 - 4 * np.pi * r_e * rho_sige + loss)
    fresnel = (k_si - k_sige) / (k_si + k_sige)
    amp = -fresnel * np.ones((1, len(z)))
    for j in range(M - 2, -1, -1):
        k, r = (k_sige, fresnel) if j % 2 == 0 else (k_si, -fresnel)
        back = amp * np.exp(2j * k * (z[:, j + 1] - z[:, j]))
        amp = (r + back) / (1 + r * back)
    surface = (q / 2 - k_si) / (q / 2 + k_si)
    back = amp * np.exp(2j * k_si * (d_si + z[:, 0]))
    return np.abs((surface + back) / (1 + surface * back)) ** 2


peak_r = {}
for n, lo, hi in ((1, 0.55, 0.85), (5, order_q(5) - 0.1, order_q(5) + 0.1)):
    q = np.linspace(lo, hi, 3000)
    kinematic = (contrast / q ** 2) ** 2 * ideal_intensity(q)
    peak_r[n] = (kinematic.max(), full_reflectivity(q, grid[None, :]).max())
assert peak_r[1][0] > peak_r[1][1]
assert 0.7 < peak_r[5][1] / peak_r[5][0] < 1.3
few = 1000
weight = q_mc ** 4
full_ideal = fwhm(q_mc, weight * full_reflectivity(q_mc, grid[None, :])[:, 0])
full_grid = fwhm(q_mc, weight * full_reflectivity(q_mc, z_grid[:few]).mean(axis=1))
full_cum = fwhm(q_mc, weight * full_reflectivity(q_mc, z_cum[:few]).mean(axis=1))
same_kinematic = fwhm(q_mc, i_cum[:, :few].mean(axis=1))
assert abs(full_grid / full_ideal - 1) < 0.03
assert abs(full_cum / same_kinematic - 1) < 0.15

# ---- other neglected effects
q8 = order_q(8)
grading = 0.30
grading_factor = np.exp(-(q8 * grading) ** 2)
monolayer = a_si / 4
step_ratio = -np.log(np.cos(q8 * monolayer)) / ((q8 * monolayer) ** 2 / 2)
theta8 = np.arcsin(q8 * wavelength / (4 * np.pi))
to_degrees = np.degrees(2 * wavelength / (4 * np.pi * np.cos(theta8)))
divergence = 0.005
divergence_q = 4 * np.pi / wavelength * np.cos(theta8) * np.radians(divergence)

print(f"periods {N}; SiGe {d_sige} nm, Si {d_si} nm, period {period} nm")
print(f"interface rms sigma {sigma:.3f} nm; layer rms tau {tau:.4f} nm")
print(f"sampled layer rms: grid {rms_grid:.4f}, cumulative {rms_cum:.4f} nm")
print(f"neighbour correlation: grid {corr_grid:.3f}, cumulative {corr_cum:.3f}")
print(f"rms error over {N-1} periods: grid {far_grid:.3f}, cumulative {far_cum:.3f} nm")
print(f"largest deviation from random stacks: {worst:.2f} standard errors")
print("order | q (1/nm) | FWHM ideal, grid, cumulative (1/nm) | height/ideal grid, cum.")
for n, w0, wg, wc, hg, hc in table:
    print(f"{n} | {order_q(n):.4f} | {w0:.5f} {wg:.5f} {wc:.5f} | {hg:.4f} {hc:.4f}")
print(f"ideal width from 5.566/(N period): {laue_width:.5f} 1/nm")
print(f"crossover order: {crossover:.2f}")
print(f"order 8 Lorentzian width formula: {lorentz8:.4f} 1/nm")
print(f"order 8 sampled FWHM: grid {mc_grid_width:.5f}, cumulative {mc_cum_width:.4f} 1/nm")
print(f"order 8 FWHM, grid layers shuffled: {mixed_width:.4f} 1/nm")
print(f"order 8 FWHM in 2theta: ideal {ideal8*to_degrees:.4f}, cumulative {cum8*to_degrees:.4f} deg")
print(f"3000 periods, FWHM order 2: {long_width[2]:.5f}, order 5: {long_width[5]:.5f} 1/nm")
print(f"3000 periods, exponent of width against order: {exponent:.3f}")
print(f"order 8 zone area / ideal: grid {area_grid:.3f}, cumulative {area_cum:.3f}")
print(f"single cumulative stacks, order 8: median FWHM of strongest peak {single_width:.4f} 1/nm")
print(f"single cumulative stacks, order 8: rms peak shift {single_shift:.4f} 1/nm")
print(f"wavelength {wavelength} nm; absorption length {absorption_length/1e3:.0f} um (rough)")
print(f"electron density: Si {rho_si:.0f}, SiGe {rho_sige:.0f} per nm^3")
for n in (1, 5):
    print(f"order {n} ideal peak reflectivity: single scattering {peak_r[n][0]:.3g}, full {peak_r[n][1]:.3g}")
print(f"order 8 full FWHM: ideal {full_ideal:.5f}, grid {full_grid:.5f}, cumulative {full_cum:.4f} 1/nm")
print(f"order 8 single-scattering FWHM, same cumulative stacks: {same_kinematic:.4f} 1/nm")
print(f"grading rms {grading:.2f} nm: order 8 intensity factor {grading_factor:.3f}")
print(f"monolayer {monolayer:.4f} nm: order 8 damping exponent, every layer off by +-1 monolayer / Gaussian {step_ratio:.3f}")
print(f"beam divergence {divergence} deg: order 8 smearing {divergence_q:.4f} 1/nm")
print("done: every assertion held")
```

Output:

```
periods 30; SiGe 3.0 nm, Si 7.0 nm, period 10.0 nm
interface rms sigma 0.100 nm; layer rms tau 0.1414 nm
sampled layer rms: grid 0.1413, cumulative 0.1417 nm
neighbour correlation: grid -0.499, cumulative -0.002
rms error over 29 periods: grid 0.142, cumulative 1.045 nm
largest deviation from random stacks: 3.63 standard errors
order | q (1/nm) | FWHM ideal, grid, cumulative (1/nm) | height/ideal grid, cum.
1 | 0.6283 | 0.01856 0.01856 0.01927 | 0.9962 0.9255
2 | 1.2566 | 0.01856 0.01856 0.02167 | 0.9846 0.7469
4 | 2.5133 | 0.01855 0.01859 0.03522 | 0.9417 0.3929
5 | 3.1416 | 0.01856 0.01858 0.04812 | 0.9076 0.2812
6 | 3.7699 | 0.01855 0.01864 0.06596 | 0.8739 0.2100
8 | 5.0265 | 0.01856 0.01863 0.10901 | 0.7808 0.1243
ideal width from 5.566/(N period): 0.01855 1/nm
crossover order: 3.43
order 8 Lorentzian width formula: 0.1011 1/nm
order 8 sampled FWHM: grid 0.01872, cumulative 0.1074 1/nm
order 8 FWHM, grid layers shuffled: 0.0676 1/nm
order 8 FWHM in 2theta: ideal 0.0261, cumulative 0.1534 deg
3000 periods, FWHM order 2: 0.00638, order 5: 0.03956 1/nm
3000 periods, exponent of width against order: 1.991
order 8 zone area / ideal: grid 0.900, cumulative 0.923
single cumulative stacks, order 8: median FWHM of strongest peak 0.0195 1/nm
single cumulative stacks, order 8: rms peak shift 0.0308 1/nm
wavelength 0.154 nm; absorption length 60 um (rough)
electron density: Si 700, SiGe 948 per nm^3
order 1 ideal peak reflectivity: single scattering 1.17, full 0.36
order 5 ideal peak reflectivity: single scattering 0.00286, full 0.00227
order 8 full FWHM: ideal 0.01960, grid 0.01984, cumulative 0.1109 1/nm
order 8 single-scattering FWHM, same cumulative stacks: 0.1066 1/nm
grading rms 0.30 nm: order 8 intensity factor 0.103
monolayer 0.1358 nm: order 8 damping exponent, every layer off by +-1 monolayer / Gaussian 1.089
beam divergence 0.005 deg: order 8 smearing 0.0071 1/nm
done: every assertion held
```
